# How Many Breakdown Times Fix a Weibull Slope to Ten Percent?

## The problem

Capacitors with an HfO2/SiO2 gate stack are held at constant voltage until each breaks down. The $n$ breakdown times are independent and follow one two-parameter Weibull law,

$$F(t)=1-e^{-z},\qquad z=(t/\eta)^\beta ,$$

where $F$ is the fraction failed by time $t$, $\beta$ is the slope and $\eta$ the scale. Time starts when the stress is applied, every device is followed to failure, and both $\beta$ and $\eta$ are estimated by maximum likelihood. Estimates carry a hat.

**(a)** Find the Fisher information matrix of one failure for the parameters $\beta$ and $\mu=\ln\eta$.

**(b)** How many failures make the asymptotic standard error of $\hat\beta$ at most ten percent of $\beta$? How many would do if $\eta$ were known?

**(c)** Take $\beta=1.2$ and $\eta=1000$ s at 2.2 V, with a test area of $10^{-6}$ cm². A chip has 0.1 cm² of gate area, and a fraction $10^{-4}$ of chips may fail. Use is at 0.9 V and the same temperature. Assume that $\eta$ varies as voltage to the power $-35$ and that $\beta$ does not change with voltage. Find the projected life and its statistical uncertainty for the number of failures found in (b).

## Hints

1. Write the log-density in terms of $z$. Whatever $\beta$ and $\eta$ are, $z$ has the density $e^{-z}$.
2. Averages of powers of $z$ times powers of $\ln z$ are derivatives of the gamma function: $E[z^k(\ln z)^m]=\Gamma^{(m)}(k+1)$. The recursion $\Gamma(x+1)=x\Gamma(x)$ supplies those you need.
3. With two unknown parameters, the variance of $\hat\beta$ is an element of the inverse matrix, not the inverse of an element.
4. A chip survives only if all its patches of test-capacitor size survive. Use this to write the logarithm of the chip life as a function of $\mu$ and $\beta$, then propagate the full covariance matrix.

## Full solution

### (a) The information matrix

Since $dz/dt=\beta z/t$, the density of $t$ is $f=(\beta z/t)e^{-z}$, and

$$\ln f=\ln\beta-\ln t+\ln z-z,\qquad \ln z=\beta(\ln t-\mu).$$

At fixed $t$ the derivatives of $z$ are

$$\partial_\beta\ln z=\frac{\ln z}{\beta},\quad \partial_\beta z=\frac{z\ln z}{\beta},\quad \partial_\mu\ln z=-\beta,\quad \partial_\mu z=-\beta z .$$

The scores, which are the first derivatives of $\ln f$, follow:

$$s_\beta=\frac{1+(1-z)\ln z}{\beta},\qquad s_\mu=\beta(z-1).$$

For the averages, start from $\Gamma'(1)=-\gamma$ and $\Gamma''(1)=\gamma^2+\pi^2/6$, with Euler's constant $\gamma=0.5772$. Differentiating the recursion once and twice gives

$$\Gamma'(x+1)=\Gamma(x)+x\Gamma'(x),\qquad \Gamma''(x+1)=2\Gamma'(x)+x\Gamma''(x).$$

Hence

$$\Gamma'(2)=1-\gamma,\qquad \Gamma'(3)=1+2(1-\gamma)=3-2\gamma,$$

$$\Gamma''(2)=-2\gamma+\gamma^2+\frac{\pi^2}{6}=(1-\gamma)^2-1+\frac{\pi^2}{6}.$$

Both scores average to zero, as they must: $E[z-1]=0$, and $1+\Gamma'(1)-\Gamma'(2)=1-\gamma-(1-\gamma)=0$.

The information matrix is $I_{ab}=E[s_as_b]$. The density is positive on $0<t<\infty$ for all parameter values, so no moving boundary contributes when $\int f\,dt=1$ is differentiated twice. This gives $0=E[s_as_b]+E[\partial_a s_b]$, and $I_{ab}$ may also be computed as minus the mean second derivative of $\ln f$. An unknown starting time would move the boundary, and this argument would then need re-examination.

For the slope the second derivative is the shorter route. Because $\ln z$ is linear in $\beta$, only $\ln\beta$ and $-z$ contribute:

$$\partial_\beta^2\ln f=-\frac{1}{\beta^2}-\frac{z(\ln z)^2}{\beta^2},$$

$$I_{\beta\beta}=\frac{1+\Gamma''(2)}{\beta^2}=\frac{1}{\beta^2}\left[\frac{\pi^2}{6}+(1-\gamma)^2\right].$$

The variance of $z$ is 1, so $I_{\mu\mu}=\beta^2E[(z-1)^2]=\beta^2$. In the mixed element the factors of $\beta$ cancel:

$$I_{\beta\mu}=E[(z-1)]-E[(z-1)^2\ln z]=-[\Gamma'(3)-2\Gamma'(2)+\Gamma'(1)]$$

$$=-[3-2\gamma-2+2\gamma-\gamma]=-(1-\gamma).$$

Numerically, $\beta^2I_{\beta\beta}=1.8237$, $I_{\beta\mu}=-0.4228$ and $I_{\mu\mu}/\beta^2=1$.

### (b) The number of failures

Near the true parameters $\theta=(\beta,\mu)$, the condition that the summed scores vanish at the estimate reads, to leading order in large $n$,

$$0\simeq\sum_{i=1}^n s(t_i)-nI(\hat\theta-\theta).$$

Thus $\hat\theta-\theta\simeq I^{-1}\sum_i s(t_i)/n$. The sum has covariance $nI$, so the estimate has covariance $I^{-1}(nI)I^{-1}/n^2=I^{-1}/n$.

The determinant is

$$I_{\beta\beta}I_{\mu\mu}-I_{\beta\mu}^2=\frac{\pi^2}{6}+(1-\gamma)^2-(1-\gamma)^2=\frac{\pi^2}{6}.$$

Inverting the two-by-two matrix, with $c=6/\pi^2=0.6079$, gives

$$\mathrm{Var}\,\hat\beta=\frac{c\beta^2}{n},\qquad \mathrm{Cov}(\hat\beta,\hat\mu)=\frac{c(1-\gamma)}{n},\qquad \mathrm{Var}\,\hat\mu=\frac{1+c(1-\gamma)^2}{n\beta^2}.$$

The relative standard error of the slope is therefore

$$\frac{\mathrm{SE}(\hat\beta)}{\beta}=\sqrt{\frac{6}{\pi^2n}} .$$

Neither $\beta$ nor $\eta$ appears. Setting this to at most 0.10 gives

$$n\ge\frac{6}{\pi^2(0.10)^2}=60.79,$$

so **61 failures** are needed. The error is 10.07 % at $n=60$ and 9.98 % at $n=61$. For $\beta=1.2$ the latter is 0.12 in the slope itself.

If $\eta$ were known, the variance would be $1/(nI_{\beta\beta})$, and the requirement would be $n\ge100/1.8237=54.83$, or 55 failures. The difference comes from $I_{\beta\mu}$: part of the change in likelihood caused by a change of slope can be imitated by a change of scale, and that part no longer helps to determine the slope.

**How good is the asymptotic count?** The expansion above drops terms that matter at moderate $n$. Maximum-likelihood fits to 60,000 simulated sets for each $n$ gave the following values relative to the true slope, with sampling noise of about 0.04 percentage points in each bias and 0.03 in each scatter:

- $n=61$: bias +2.43 %, scatter 10.55 %
- $n=65$: bias +2.21 %, scatter 10.17 %
- $n=70$: bias +2.08 %, scatter 9.70 %

Sixty-one is thus the answer for the asymptotic error. If the actual scatter must be below ten percent, the number lies between 65 and 70.

### (c) What the slope error does to the projected life

Treat the chip as $M=A_{\rm chip}/A_{\rm test}=10^5$ independent, statistically equal patches. Its survival probability is $(e^{-z})^M$. Setting this equal to $1-F$ gives $Mz=-\ln(1-F)$. Taking the logarithm and using $\ln z=\beta(\ln t-\mu)$,

$$\ln t=\mu+\frac{w}{\beta},\qquad w=\ln[-\ln(1-F)]-\ln M .$$

Here $w=-9.210-11.513=-20.723$. At the stress voltage

$$\ln(t/\mathrm{s})=6.908-\frac{20.723}{1.2}=-10.361,\qquad t=3.16\times10^{-5}\ \mathrm{s}.$$

The voltage factor is $(2.2/0.9)^{35}=3.86\times10^{13}$, so the life at 0.9 V is $1.22\times10^9$ s, or about 39 years.

For the uncertainty, differentiate: $\partial\ln t/\partial\mu=1$ and $\partial\ln t/\partial\beta=-w/\beta^2$. Then

$$\mathrm{Var}(\ln\hat t)=\mathrm{Var}\,\hat\mu-\frac{2w}{\beta^2}\mathrm{Cov}(\hat\beta,\hat\mu)+\frac{w^2}{\beta^4}\mathrm{Var}\,\hat\beta$$

$$=\frac{1+c(1-\gamma)^2-2cw(1-\gamma)+cw^2}{n\beta^2}=\frac{1+c[w-(1-\gamma)]^2}{n\beta^2}.$$

With $w-(1-\gamma)=-21.146$ and $n=61$,

$$\mathrm{SE}(\ln\hat t)=\sqrt{\frac{1+0.6079(21.146)^2}{61(1.2)^2}}=1.76 .$$

One standard error is a factor $e^{1.762}=5.8$ in life, which spans about 7 to 230 years. The simulated scatter of $\ln\hat t$ at $n=61$ was also 1.76. This is the scatter about the mean estimate, which at this sample size lies about 0.2 above the true $\ln t$, so the projection is slightly optimistic on average.

Two limits explain the size. At $w=1-\gamma$, where the square vanishes, the error of $\ln\hat t$ is smallest, $1/(\beta\sqrt n)$. On the test capacitors themselves this corresponds to about 78 % failed, well inside the data. Far below the data, where $|w|\gg1$, the error approaches $(|w|/\beta)$ times the relative slope error. Here that is $17.27\times0.0998=1.72$, nearly the whole result. Ten percent is a modest error in a slope, but the extrapolation multiplies it by 17. The voltage exponent was held fixed throughout; changing it by one unit changes the projected life by a further factor of 2.44.

## Variation 1: the test stops early

**Question.** All devices are removed at a preset time that happens to equal $\eta$. How many devices give the same ten percent asymptotic error?

**Solution.** A fraction $1-e^{-1}=63.2\,\%$ is expected to fail before the stop, at $z<1$. These devices contribute the scores found above. A survivor contributes $\ln(1-F)=-z$ evaluated at the stop, with derivatives $-z\ln z/\beta=0$ and $\beta z=\beta$ at $z=1$. Its probability is $e^{-1}$. The information per device placed on test is therefore

$$\beta^2I_{\beta\beta}=\int_0^1[1+(1-z)\ln z]^2e^{-z}dz=0.82135,$$

$$I_{\beta\mu}=\int_0^1(z-1)[1+(1-z)\ln z]e^{-z}dz=0.1645,$$

$$\frac{I_{\mu\mu}}{\beta^2}=\int_0^1(z-1)^2e^{-z}dz+e^{-1}=\left(1-\frac2e\right)+\frac1e=0.6321 .$$

The first two integrals were evaluated numerically. The third uses the antiderivative $-(z^2+1)e^{-z}$. Inverting the matrix,

$$\frac{n\,\mathrm{Var}\,\hat\beta}{\beta^2}=\frac{0.63212}{0.82135\times0.63212-0.16448^2}=1.284 .$$

Dividing by $0.10^2$ gives 128.4, so 129 devices are needed, of which 81.5 are expected to fail. Simulation with 400 devices per set gave 1.31 in place of 1.284, consistent with sampling noise and corrections of order $1/n$.

The count of 61 therefore cannot be carried over to a stopped test, even if only failures are counted. Counted per expected failure, the variance factor is $1.284\times0.632=0.81$ here, against $c=0.61$ for complete data. For a much earlier stop it approaches 1, which means close to 100 failures.

## Variation 2: the devices are not identical

**Question.** Suppose that the stack thickness varies from device to device by 1 % (one standard deviation), with all layers scaling together. At fixed voltage the field then varies inversely with thickness. Let $\eta$ follow the field with the same power, $-35$. What slope does a single Weibull fit approach as $n\to\infty$?

**Solution.** To leading order in the spread, $\ln\eta$ is normally distributed about $\mu$ with standard deviation $s=35\times0.01=0.35$. With unlimited data, the fit chooses a slope $b$ and log-scale $m$ that maximize the mean log-density

$$L=\ln b+(b-1)E[\ln t]-bm-e^{-bm}E[t^b].$$

The condition $\partial L/\partial m=0$ gives $e^{bm}=E[t^b]$. Inserting this into $\partial L/\partial b=0$ cancels the terms in $m$ and leaves

$$\frac{d}{db}\ln E[t^b]-\frac1b=E[\ln t].$$

Averaging over both $z$ and $\eta$,

$$E[t^b]=e^{b\mu+b^2s^2/2}\,\Gamma(1+b/\beta),\qquad E[\ln t]=\mu-\gamma/\beta .$$

Put $x=b/\beta$ and let $\psi=\Gamma'/\Gamma$. The condition becomes

$$bs^2+\frac{\psi(1+x)}{\beta}-\frac1b+\frac{\gamma}{\beta}=0 .$$

Multiply by $\beta$ and use $\psi(1+x)=\psi(x)+1/x$:

$$\psi(x)+\gamma+(\beta s)^2x=0 .$$

For $s=0$ the root is $x=1$, the true slope. For small $\beta s$, $\psi(x)\simeq-\gamma+(\pi^2/6)(x-1)$ gives $x\simeq1-c(\beta s)^2$: the spread broadens the distribution, and the fit reads this as a lower slope. Here $\beta s=0.42$, and the full equation gives $x=0.909$. A fit to 400,000 simulated devices gave 0.910.

The fitted slope is thus 1.09 instead of 1.20, and the fitted scale is 1035 s. Projected with these values, $\ln t$ is lower by 1.69 than for a chip of nominal thickness, so the 39 years become about 7. Chips that share the same thickness spread lose far less. At small failed fraction $F$ is proportional to the average of $\eta^{-\beta}$, which lowers $\ln t$ by only $\beta s^2/2=0.07$, to about 36 years. Nearly all of the shift is therefore an error of the fit. This shift is nearly as large as the statistical error of 1.76 found in (c), but more failures do not reduce it. They narrow the error interval around the wrong slope.

**Beside a real gate stack.** A slope somewhat above one, a voltage exponent of several tens and a thickness spread near one percent are illustrative inputs here, not measured data for a particular HfO2/SiO2 process. The assumption of identical devices is one that real wafers break, and for these numbers, with the assumed field power law and fixed $\beta$ standing in for the real thickness dependence, it moves the slope by 9 %, about as much as the error that 61 failures were meant to secure. Also left out are early failures from process defects, separate breakdown of the two layers, any departure from a single voltage power law between 2.2 and 0.9 V, and gradual growth of the leakage current, which makes the failure time depend on the chosen criterion. The count of 61 is an asymptotic result, and it assumes that one Weibull population, complete data and a well-defined failure time are reasonable descriptions. The numerical output lists the values used here.

## Computed results

```
Slope beta (input): 1.20
Scale eta at stress (input): 1000 s
Test area, chip gate area (inputs): 1.0e-06, 1.0e-01 cm2
Allowed chip failure fraction (input): 1.0e-04
Stress, use voltage (inputs): 2.20, 0.90 V
Voltage exponent (input): 35
Thickness spread (input): 1.0 %
Target relative standard error (input): 10 %
Euler constant: 0.577216; one minus it: 0.422784
pi^2/6: 1.644934; 6/pi^2: 0.607927
beta^2 I_bb per failure, quadrature: 1.823681
I_bmu per failure, quadrature: -0.422784
I_mumu/beta^2 per failure, quadrature: 1.000000
Determinant, quadrature: 1.644934
n Var(slope)/beta^2, quadrature: 0.607927
Failures needed, both unknown: 60.793 -> 61
Failures needed, scale known: 54.834 -> 55
Asymptotic error at n=60: 10.066 %
Asymptotic error at n=61: 9.983 %
Asymptotic slope error at n=61: 0.1198
Simulated n Var(slope)/beta^2 at n=400: 0.6197
Simulated n=61: bias 2.43 %, scatter 10.55 %
Simulated n=65: bias 2.21 %, scatter 10.17 %
Simulated n=70: bias 2.08 %, scatter 9.70 %
Simulated n=75: bias 1.90 %, scatter 9.38 %
Chip variable w: -20.723
Chip life at stress voltage: 3.162e-05 s
Voltage acceleration factor: 3.858e+13
Chip life at use voltage: 1.220e+09 s
Chip life at use voltage: 38.7 years
Asymptotic error of ln(life), n=61: 1.762
One-standard-error factor in life: 5.83
Simulated scatter of ln(life), n=61: 1.764
Stop at eta: expected failed fraction 63.2 %
Stop at eta: beta^2 I_bb per device 0.82135
Stop at eta: I_bmu per device 0.16448
Stop at eta: I_mumu/beta^2 per device 0.63212
Stop at eta: n Var(slope)/beta^2 1.2844
Stop at eta: simulated value 1.3144
Stop at eta: devices needed 129
Stop at eta: expected failures 81.5
Spread of ln(eta) from thickness: 0.350
Fitted/true slope with thickness spread: 0.9091
Same ratio, simulated: 0.9099
Fitted slope with thickness spread: 1.0909
Fitted scale with thickness spread: 1034.7 s
Shift of projected ln(life) from thickness: -1.693
Projected/nominal life from thickness: 0.184
Life factor per unit voltage exponent: 2.444
```
